# Linear-Cost Block Recursions for Retarded and Lesser Green Functions

## Definitions and conventions

A conductor is divided into $N$ consecutive blocks of $m$ orthonormal orbitals. Its Hermitian Hamiltonian couples adjacent blocks only: $H_i$ is the diagonal block $i$, and $U_i=H_{i,i+1}$, so $H_{i+1,i}=U_i^\dagger$. The retarded self-energy $\Sigma$ and the lesser self-energy $\Sigma^<$ are block diagonal. They contain the contacts, in blocks 1 and $N$, and scattering in any block. With

$$A=E-H-\Sigma,\qquad G=A^{-1},\qquad G^<=G\Sigma^<G^\dagger,\qquad(\Sigma^<)^\dagger=-\Sigma^<,$$

it follows that $(G^<)^\dagger=-G^<$. Single indices denote diagonal blocks. The steady one-particle density matrix per spin is $\rho=-i\int dE\,G^</2\pi$. Spin degeneracy is two, so the population of block $i$ is

$$n_i=2\int\frac{dE}{2\pi}\,\mathrm{Im}\,\mathrm{tr}\,G_i^< .$$

The required outputs are $G_i$, $G_i^<$ and the bond block $G^<_{i,i+1}$. The other blocks need not be stored.

## Forward sweep

Let $g^{(i)}$ be the inverse of $A$ restricted to blocks $1,\dots,i$, and $g_i$ its last diagonal block. In the last column of $g^{(i)}$, let $y=g_i$ be the bottom block and $x$ the block above it. The equations for blocks $1,\dots,i-1$ give $x=g_{i-1}U_{i-1}y$, and the bottom equation is

$$-U_{i-1}^\dagger x+(E-H_i-\Sigma_i)y=1 .$$

Eliminating $x$ gives

$$g_i=\left(E-H_i-\Sigma_i-U_{i-1}^\dagger g_{i-1}U_{i-1}\right)^{-1}. \tag{1}$$

For $i=1$ the last term is absent.

The bottom row follows from $g^{(i)}A=1$. For $k<i$,

$$g^{(i)}_{ik}=g_iU_{i-1}^\dagger g^{(i-1)}_{i-1,k}.$$

Insert this in $g_i^<=\sum_{k\le i}g^{(i)}_{ik}\Sigma_k^<g^{(i)\dagger}_{ik}$. The term $k=i$ is $g_i\Sigma_i^<g_i^\dagger$; the sum over $k<i$ rebuilds $g^<_{i-1}$. Hence

$$g_i^<=g_i\left(\Sigma_i^<+U_{i-1}^\dagger g_{i-1}^<U_{i-1}\right)g_i^\dagger. \tag{2}$$

The added term injects electrons that arrive from the left part.

## Backward sweep

At the last block nothing is missing on the right: $G_N=g_N$ and $G_N^<=g_N^<$. Now cut the conductor between $i$ and $i+1$. The left part of $AG=1$ gives

$$G_{ik}=g^{(i)}_{ik}+g_iU_iG_{i+1,k}, \tag{3}$$

where the first term is zero for $k>i$. The left columns of $GA=1$ give, for $k\le i$,

$$G_{i+1,k}=G_{i+1}U_i^\dagger g^{(i)}_{ik}. \tag{4}$$

Setting $k=i$ in both yields

$$G_i=g_i+g_iU_iG_{i+1}U_i^\dagger g_i. \tag{5}$$

For the bond block, insert (3) in $G^<_{i,i+1}=\sum_kG_{ik}\Sigma_k^<G_{i+1,k}^\dagger$. The second part of (3) gives $g_iU_iG^<_{i+1}$. In the first part, the adjoint of (4) supplies $G_{i+1,k}^\dagger=g_{ik}^{(i)\dagger}U_iG_{i+1}^\dagger$, and the sum becomes $g_i^<$. Therefore

$$G^<_{i,i+1}=g_iU_iG^<_{i+1}+g_i^<U_iG_{i+1}^\dagger. \tag{6}$$

For the diagonal block, (3) enters twice. With $p=g_iU_i$, the two squared terms are $g_i^<$ and $pG^<_{i+1}p^\dagger$. One cross term is, by (4),

$$X=pG_{i+1}U_i^\dagger g_i^< .$$

The other is $g_i^<U_iG_{i+1}^\dagger p^\dagger=-X^\dagger$, because $g_i^<$ is anti-Hermitian. Thus

$$G_i^<=g_i^<+pG^<_{i+1}p^\dagger+X-X^\dagger. \tag{7}$$

```
for i = 1..N:
    M = E - H[i] - SigmaR[i];  S = copy of SigmaL[i]
    if i > 1:
        M -= U[i-1]^† g[i-1]  U[i-1]
        S += U[i-1]^† gl[i-1] U[i-1]
    g[i] = inverse(M);  gl[i] = g[i] S g[i]^†
G[N] = g[N];  Gl[N] = gl[N]
for i = N-1..1:
    p = g[i] U[i];  q = p G[i+1] U[i]^†;  X = q gl[i]
    bond[i] = p Gl[i+1] + gl[i] U[i] G[i+1]^†
    G[i]  = g[i] + q g[i]
    Gl[i] = gl[i] + p Gl[i+1] p^† + X - X^†
```

For seven random complex blocks of size four, the recursion and dense inversion differed by $6\times10^{-16}$ of the largest Green-function element.

## Bond current and continuity

Set $z=\mathrm{tr}(U_i^\dagger\rho_{i,i+1})$. From $\dot\rho=-(i/\hbar)[H,\rho]$, the bond to the right changes the population of block $i$ at the rate

$$-\frac{2i}{\hbar}(z^*-z)=-\frac4\hbar\,\mathrm{Im}\,z .$$

The rightward particle flow has the opposite sign. Since $\mathrm{Im}(-iw)=-\mathrm{Re}\,w$,

$$J_i=\frac2h\int j_i\,dE,\qquad j_i=-2\,\mathrm{Re}\,\mathrm{tr}(U_i^\dagger G^<_{i,i+1}). \tag{8}$$

The current magnitude is $e|J_i|$; conventional current runs opposite to the electron flow.

To find what changes $j_i$ along the device, subtract $G^<(E-H-\Sigma^\dagger)=G\Sigma^<$ from $(E-H-\Sigma)G^<=\Sigma^<G^\dagger$:

$$HG^<-G^<H=-\Sigma G^<+G^<\Sigma^\dagger-\Sigma^<G^\dagger+G\Sigma^< .$$

Take the trace over block $i$. On the left the two bonds give $j_i-j_{i-1}$. On the right use $G^>=G^<+G-G^\dagger$ and $\Sigma^>=\Sigma^<+\Sigma-\Sigma^\dagger$. The result is

$$j_i-j_{i-1}=\mathrm{tr}\left(\Sigma_i^<G_i^>-\Sigma_i^>G_i^<\right),\qquad j_0=j_N=0. \tag{9}$$

The first term is in-scattering and the second is out-scattering; at the ends they include the contacts.

Without internal scattering, put $\Sigma_1^<=if_L\Gamma_L$ and $\Sigma_1^>=-i(1-f_L)\Gamma_L$, where $\Gamma=i(\Sigma-\Sigma^\dagger)$. Split the spectral function by contact, so that $G^<=i(f_LA_L+f_RA_R)$ and $G^>=-i[(1-f_L)A_L+(1-f_R)A_R]$. In (9) the $A_L$ terms cancel, leaving

$$j=(f_L-f_R)\,\mathrm{tr}\left(\Gamma_LG_{1N}\Gamma_RG_{1N}^\dagger\right).$$

This is the coherent transmission formula. It vanishes for equal contact occupations.

## A chain that can be followed by hand

Take three scalar blocks with $E=H_i=0$, $U_i=-1$, $\Sigma=(-i,-i/4,-i)$ and $\Sigma^<=(2i,i/4,0)$. The left contact is full, the right one empty, and the middle reservoir half full. The forward sweep gives

$$g_1=\frac1i=-i,\quad g_2=\frac1{0.25i+i}=-0.8i,\quad g_3=\frac1{i+0.8i}=-0.5556i,$$

$$g_1^<=2i,\quad g_2^<=0.64(0.25i+2i)=1.44i,\quad g_3^<=0.3086(1.44i)=0.4444i.$$

At the second bond, equation (6) becomes

$$G^<_{23}=(-0.8i)(-1)(0.4444i)+(1.44i)(-1)(0.5556i)=-0.3556+0.8000=0.4444,$$

so $j_2=0.8889$. For block 2, $X=(-0.4444)(1.44i)=-0.64i$, and (7) gives

$$G_2^<=1.44i+0.2844i-1.28i=0.4444i .$$

Continuing gives $G_1^<=0.6667i$ and $j_1=0.8889$. The flows agree because in- and out-scattering at the middle block are both $0.1111$.

## Solving for the scattering self-energies

For uncorrelated short-range disorder with site variance $D$, the self-consistent Born approximation sets

$$\Sigma_s=D\,\mathrm{diag}\,G,\qquad\Sigma_s^<=D\,\mathrm{diag}\,G^<.$$

The same relation then holds for $\Sigma_s^>$. Each site contributes $D(G^<_{ss}G^>_{ss}-G^>_{ss}G^<_{ss})=0$ to (9), so $j$ is conserved at each energy.

For a local phonon of energy $\omega$, occupation $\nu$ and coupling $D_p$,

$$\Sigma^<(E)=D_p[(\nu+1)G^<(E+\omega)+\nu G^<(E-\omega)],$$

$$\Sigma^>(E)=D_p[(\nu+1)G^>(E-\omega)+\nu G^>(E+\omega)],$$

with site-diagonal elements understood. In the integral of (9), shifting the integration variable cancels in-scattering against out-scattering, separately for emission and for absorption. They do not cancel at one energy. This was tested on six blocks of two orbitals, with longitudinal hopping 1, $\omega=0.5$, $\nu=0.2$ and $D_p=0.1$. The integrated flow was uniform to $7\times10^{-13}$ relative to its mean, while $j(E)$ varied along the chain by up to 0.061. The calculation used $\Sigma=(\Sigma^>-\Sigma^<)/2$ for the phonons. This drops their Hermitian level shift. The shift does not appear in the balance (9), so continuity is unaffected, but it would change $G$ and hence the size of the flow.

In the elastic problem, converge $G$ first. An error in $\Sigma_s$ is multiplied, to first order, by the matrix $DG_{mn}G_{nm}$. For an eigenvalue $\mu$, a full step multiplies the error by $\mu$ and a half step by $(1+\mu)/2$. Alternating them removes the linear error at $\mu=0$ and $\mu=-1$, but remains slow near $\mu=1$.

With $G$ fixed, the occupations $y_n=\mathrm{Im}\,G^<_{nn}$ obey a linear equation:

$$(1-K)y=b,\qquad K_{mn}=D|G_{mn}|^2. \tag{10}$$

Here $b$ comes from one sweep with contact injection only. The product $Ky$ comes from one sweep with $\Sigma^<=iD\,\mathrm{diag}(y)$ and no contact injection, so $K$ is never formed.

The diagonal of $G-G^\dagger=G(\Sigma-\Sigma^\dagger)G^\dagger$ gives $a=Ka+c$, where $a_n=-2\,\mathrm{Im}\,G_{nn}$ and $c$ is the contact part. Let $u\ge0$ be the left eigenvector of the nonnegative matrix $K$ for its largest eigenvalue $\lambda$. Then $(1-\lambda)u\cdot a=u\cdot c$. If the contacts reach every site, the right side is positive and $\lambda<1$.

For a real symmetric $H$ and symmetric contact self-energies, $G$ and $K$ are symmetric, and conjugate gradients solve (10). A magnetic field generally removes this symmetry and calls for a nonsymmetric solver. In the symmetric case a residual $r$ implies an occupation error of at most $\|r\|/(1-\lambda)$ in the Euclidean norm.

## Cost, stability and failure modes

Each block requires one inversion and a fixed number of $m\times m$ products. One sweep therefore costs $O(Nm^3)$ operations and $O(Nm^2)$ storage per energy. Self-consistency multiplies the work by a sweep count that can depend on length, so the total need not be linear.

For blocks of eight, going from 100 to 400 blocks raised the measured time from 13.1 to 52.7 ms, a length exponent of 1.01. Dense inversion followed by the lesser product took 14.1 ms at 25 blocks and 463 ms at 100, an exponent of 2.52.

Damping controls the inversions. The anti-Hermitian part of $g_i^{-1}$ is $i/2$ times $\Gamma_i$ plus a nonnegative term from the left. If every eigenvalue of $\Gamma_i$ is at least $\gamma>0$, then $\|g_i^{-1}v\|\ge(\gamma/2)\|v\|$, hence $\|g_i\|\le2/\gamma$.

Without damping on the left, an isolated left part may have a level at $E$ although the full $G$ is finite. Two scalar blocks with $E=H_i=0$, $U=-1$ and a contact on block 2 only already make $g_1$ singular. Sweeping from the other end cures this case.

A self-energy linking different blocks invalidates the recursions as written. If its range is finite, larger blocks can confine the links to adjacent blocks, but the recursions still need extra terms for those links. At a fixed total number of orbitals $Nm$, larger blocks raise the cost as $m^2$. A nonorthogonal basis needs overlap terms in $A$, the density and the current.

## A strip conductor

The example is a 24 nm wide, 48 nm long strip with mass $0.067m_e$ at 77 K, in the regime of a doped GaAs quantum-well wire. A lattice step $a=3$ nm gives 16 blocks of 7 sites and hopping $t=\hbar^2/2ma^2=63.18$ meV. The prescribed potential energy, in meV, is $15\sin^2(\pi x/L)-10x/L$. The right lead and its chemical potential are lowered by 10 meV; the left chemical potential is 55 meV. Each mode of the clean leads contributes $-te^{ika}$ to the contact self-energy.

A mobility of 8000 cm²/Vs gives $\tau=0.305$ ps. The two-dimensional golden rule, $\hbar/\tau=w\,m/\hbar^2$, fixes the disorder strength at $w=0.00246$ eV² nm², so

$$D=w/a^2=0.00246/9=2.73\times10^{-4}\ \text{eV}^2.$$

With flat potential and no disorder, the tested transmissions at 20, 55 and 100 meV are 1, 2 and 3, the numbers of open modes.

At 55 meV the biased, gated strip has coherent transmission 1.982, which disorder reduces to 1.579. A direct dense solution of (10) gives the same value. The initial slope, $-2018$ eV$^{-2}$, agrees with half the summed second derivatives of coherent transmission with respect to site energies. Extending this line to the full $D$ would give $1.982-0.551=1.431$, so leading order is insufficient here.

The integrated current is 1.03 µA, against 1.24 µA without disorder at the same potential and contact occupations, a reduction of 16%. The line density is 0.206 nm$^{-1}$ at 25.5 nm, near the barrier top, and 0.314 nm$^{-1}$ at 46.5 nm. The mean sheet density is $1.05\times10^{12}$ cm$^{-2}$, or 0.252 nm$^{-1}$ across the strip.

If $\Sigma_s^<$ is omitted while the converged $G$ is kept, the apparent current falls from 3.03 µA at the first bond to $-1.52$ µA at the last. Equation (9) then retains out-scattering without the matching return. With both terms, the bond currents agree to $2\times10^{-11}$ of their mean.

Among the mesh energies, the smallest escape margin, $1-\lambda=0.0098$, occurs at 9.615 meV, just below the left lead threshold. The error bound then exceeds the residual by a factor of about 100. This minimum belongs to the mesh: at the bottom of the right lead band the margin vanishes as the square root of the distance to the threshold, and a 32-point mesh finds its smallest value, 0.0074, there. Updating $G$ and $G^<$ together at this energy, starting from zero scattering self-energies, made the occupation peak at 6.2 times the largest converged $f_La_n$, which is an upper limit for the solution. The peak came at the tenth sweep. After 300 sweeps the occupation had settled to about $10^{-5}$ and the bond flows agreed to $4\times10^{-16}$, but the flows are no evidence of that convergence. Only the right lead is open, so every such sweep gives $G^<=-f_R(G-G^\dagger)$ and zero flow, whatever the error in $G$. Uniform flow therefore does not establish a correct occupation.

Reducing the energy mesh from 10 to 7 points per interval changes the current by 0.10% and the local density by at most 0.58%. With 20 points the current with disorder keeps its three digits, the current without disorder becomes 1.23 µA, and the local density moves by up to 1.5%. Refining the lattice from 3 to 2 nm changes the current by $-0.55\%$ and the mean density by $-3.0\%$. On equal 7-point meshes the local density falls by 2 to 4%, most strongly at the two ends. The third digit of the densities therefore belongs to the 3 nm lattice and the 10-point mesh; no continuum extrapolation was made.

## What the model leaves out

The material parameters are rough. The mobility is low for modulation-doped GaAs, where remote impurities also produce smooth disorder rather than the short-range kind assumed here. An important omission is electrostatic self-consistency. The largest bias-induced density change is 0.0196 nm$^{-1}$. Treated as a long line charge with a gate at 30 nm and relative permittivity 12.9, it gives a potential-energy change of about 10 meV. The density change is largest near the right end and has the opposite sign on the left. Adding the site charges of the 16 blocks, each with its image in the gate, gives up to about 4 meV on the centre line. The current-carrying charge also continues into the leads, tending to about $+0.016$ nm$^{-1}$ on the right and $-0.019$ nm$^{-1}$ on the left. With it, the unscreened change runs from about $-4$ meV at the left end to $+9$ meV at the right end, as large as the 10 meV bias. The 1.03 µA therefore belongs to the prescribed potential and does not predict a real wire's current; that requires a Poisson solution.

Other omissions can be estimated roughly. Optical-phonon out-scattering is about 5% of the elastic rate, and the full broadening $i(\Sigma^>-\Sigma^<)$ about 10%, and nonparabolicity changes the energy by about 3% and the mass by about 7% at 55 meV. An average over 1500 explicit disorder samples gives transmission $1.564\pm0.005$ (standard error), about 1% below the Born value. Disorder also creates states below both lead bands, whose occupation this elastic model cannot determine. If filled, they would add about 0.0007 nm$^{-1}$ on average and 0.004 nm$^{-1}$ at most in one block according to the Born approximation. That approximation is unreliable for band tails; counting the bound states of explicit disorder samples gives about 0.0009 and 0.005 nm$^{-1}$. Further values are in the numerical output.

## Computed values

```
random blocks: relative error against dense inverse 6.1e-16
random blocks: continuity error 5.2e-15
recursion time, 100 and 400 blocks of 8: 13.07 52.73 ms
dense time, 25 and 100 blocks of 8: 14.07 463.36 ms
measured length exponents: recursion 1.01, dense 2.52
hand chain (E=0, H=0, U=-1), energies in units of |U|
hand chain: Im Sigma -1.0000 -0.2500 -1.0000 ; Im Sigma< 2.0000 0.2500 0.0000
hand chain: Im g -1.0000 -0.8000 -0.5556 ; Im g< 2.0000 1.4400 0.4444
hand chain: Im G -0.5556 -0.4444 -0.5556 ; Im G< 0.6667 0.4444 0.4444
hand chain: Re G< on bonds 0.4444 0.4444 ; j 0.8889 0.8889
phonon test: relative spread of integrated flow 6.6e-13
phonon test: largest spread of spectral flow 0.0608
strip: width 24 nm, length 48 nm, lattice step 3 nm
strip: 16 blocks of 7 sites, hopping 63.18 meV
inputs: mass 0.067 m_e, mobility 8000 cm2/Vs, temperature 77 K
inputs: barrier 15 meV, bias 10 mV, left mu 55 meV
thermal energy 6.635 meV; scattering time 0.305 ps
two-dimensional mean free path at left mu 164 nm
disorder strength 0.00246 eV2 nm2; site variance D 2.729e-04 eV2
first four lead thresholds: 9.62 37.01 78.01 126.37 meV
clean transmission at 20, 55, 100 meV: 1.000000 2.000000 3.000000
clean density: recursion 0.294166, k sum 0.294166 nm^-1
at left mu: coherent T 1.98222, Born T 1.57863, ladder T 1.57863
first-order dT/dD: Born -2017.69, curvature -2017.98 eV^-2
1500 disorder samples: mean T 1.5638, standard error 0.0051
Born T minus ensemble T: 0.0149
energy points 80; Born sweeps: median 36, maximum 140
smallest escape margin 1-lambda 9.76e-03 at 9.6150 meV
joint plain iteration there, 300 sweeps: flow spread 3.8e-16, peak occupation/limit 6.230
occupation outside contact bounds: biased 3.8e-09, equilibrium 5.4e-10
current with scattering 1.03242 uA; ballistic 1.23571 uA
current spread over bonds: relative 1.7e-11; largest spectral 1.4e-10
without in-scattering: first bond 3.0304, last -1.5242 uA
positions: 1.5 13.5 25.5 37.5 46.5 nm
line density there: 0.28044 0.23842 0.20564 0.26861 0.31446 nm^-1
mean sheet density 1.049e+12 cm^-2
energy mesh 10 to 7 nodes: current 0.0994 %, density at most 0.5753 %
lattice 3 to 2 nm: current -0.55 %, mean density -3.03 %
rough inputs: optical phonon 36 meV, emission time 0.15 ps
rough inputs: alpha 0.6 eV^-1, permittivity 12.9, gate distance 30 nm
neglected optical-phonon rate / elastic rate 4.91 %
neglected nonparabolicity alpha*mu 3.30 %
largest bias-induced line-density change 0.01959 nm^-1
neglected electrostatic potential response, rough size 10.07 meV
neglected tail states, if filled: mean 0.00064, largest 0.00359 nm^-1
```
